\section{Nernst consistency and the exchange current density}

The one-electron couple $\mathrm{O}+e^-\rightleftharpoons\mathrm{R}$ has both species dissolved, at bulk concentrations $c_{\mathrm O}$ and $c_{\mathrm R}$. Anodic current is positive, $j$ is the current per unit area of electrode surface, and $f=F/(RT)$. The formal potential $E^{\circ\prime}$ absorbs the activity coefficients, whose ratio is taken as independent of composition. The Nernst equation then reads
\begin{equation}
E_{\mathrm{eq}}=E^{\circ\prime}+\frac{1}{f}\ln\frac{c_{\mathrm O}}{c_{\mathrm R}} .
\label{eq:nernst}
\end{equation}
Both partial reactions are taken as first order in their reactant, with rate constants exponential in potential:
\begin{equation}
j=F\left[k_{\mathrm a}c_{\mathrm R}\,e^{\alpha_{\mathrm a}f(E-E^{\circ\prime})}-k_{\mathrm c}c_{\mathrm O}\,e^{-\alpha_{\mathrm c}f(E-E^{\circ\prime})}\right].
\label{eq:rate}
\end{equation}
The constants $k_{\mathrm a},k_{\mathrm c},\alpha_{\mathrm a},\alpha_{\mathrm c}$ are positive and independent of potential and composition. In \eqref{eq:rate} the concentrations at the electrode surface equal those in the bulk; Problem 4 lifts this restriction temporarily.

\subsection*{Problem 1: What zero current demands}

Find the potential at which \eqref{eq:rate} gives $j=0$. Which conditions on the four constants make it agree with \eqref{eq:nernst} at every composition?

\paragraph{Solution.} Equating the two partial currents and collecting the exponentials gives
\begin{equation}
e^{(\alpha_{\mathrm a}+\alpha_{\mathrm c})f(E-E^{\circ\prime})}=\frac{k_{\mathrm c}}{k_{\mathrm a}}\,\frac{c_{\mathrm O}}{c_{\mathrm R}} ,
\end{equation}
and the logarithm gives
\begin{equation}
E_{j=0}=E^{\circ\prime}+\frac{1}{(\alpha_{\mathrm a}+\alpha_{\mathrm c})f}\left[\ln\frac{c_{\mathrm O}}{c_{\mathrm R}}+\ln\frac{k_{\mathrm c}}{k_{\mathrm a}}\right].
\label{eq:zero}
\end{equation}
At $c_{\mathrm O}=c_{\mathrm R}$ the Nernst potential is $E^{\circ\prime}$, so the second logarithm must vanish and $k_{\mathrm a}=k_{\mathrm c}\equiv k^0$. At any other composition the factors multiplying $\ln(c_{\mathrm O}/c_{\mathrm R})$ must then agree, which requires
\begin{equation}
\alpha_{\mathrm a}+\alpha_{\mathrm c}=1 .
\label{eq:sum}
\end{equation}
Conversely, these two conditions turn \eqref{eq:zero} into \eqref{eq:nernst}. They are therefore necessary and sufficient. One standard rate constant $k^0$ and one transfer coefficient remain free. With $\alpha\equiv\alpha_{\mathrm c}$ and $\alpha_{\mathrm a}=1-\alpha$, where $0<\alpha<1$, the consistent rate law is
\begin{equation}
j=Fk^0\left[c_{\mathrm R}\,e^{(1-\alpha)f(E-E^{\circ\prime})}-c_{\mathrm O}\,e^{-\alpha f(E-E^{\circ\prime})}\right].
\label{eq:consistent}
\end{equation}

\subsection*{Problem 2: The cost of an inconsistent pair}

Suppose $k_{\mathrm a}=k_{\mathrm c}$, but both transfer coefficients are given the assumed value 0.4. The temperature is 298.15 K and $c_{\mathrm O}/c_{\mathrm R}=9$. Compare the zero-current potential with the Nernst potential, and find the direction of the current that the faulty law predicts at the Nernst potential.

\paragraph{Solution.} Equation \eqref{eq:nernst} places equilibrium 56.5 mV above $E^{\circ\prime}$. Equation \eqref{eq:zero} places zero current 70.6 mV above it. At the Nernst potential, where $e^{f(E-E^{\circ\prime})}=c_{\mathrm O}/c_{\mathrm R}$, the ratio of the partial currents is
\begin{equation}
\frac{j_{\mathrm a}}{|j_{\mathrm c}|}=\frac{c_{\mathrm R}(c_{\mathrm O}/c_{\mathrm R})^{\alpha_{\mathrm a}}}{c_{\mathrm O}(c_{\mathrm O}/c_{\mathrm R})^{-\alpha_{\mathrm c}}}
=\left(\frac{c_{\mathrm O}}{c_{\mathrm R}}\right)^{\alpha_{\mathrm a}+\alpha_{\mathrm c}-1}.
\end{equation}
Here it equals 0.644. The cathodic partial current exceeds the anodic one, so the faulty law predicts net reduction at thermodynamic equilibrium. The exponent vanishes when \eqref{eq:sum} holds, and the two partial currents then balance.

\subsection*{Problem 3: The exchange current density}

The exchange current density $j_0$ is the common magnitude of the two partial currents at equilibrium. Derive it from \eqref{eq:consistent}, and find its reaction orders.

\paragraph{Solution.} By \eqref{eq:nernst}, $e^{f(E_{\mathrm{eq}}-E^{\circ\prime})}=c_{\mathrm O}/c_{\mathrm R}$. The cathodic partial current has the magnitude
\begin{equation}
j_0=Fk^0c_{\mathrm O}\left(\frac{c_{\mathrm O}}{c_{\mathrm R}}\right)^{-\alpha}
=Fk^0\,c_{\mathrm O}^{\,1-\alpha}c_{\mathrm R}^{\,\alpha}.
\label{eq:j0}
\end{equation}
The anodic one is $Fk^0c_{\mathrm R}(c_{\mathrm O}/c_{\mathrm R})^{1-\alpha}$, which is the same expression. Taking the logarithm and differentiating gives
\begin{equation}
\left(\frac{\partial\ln j_0}{\partial\ln c_{\mathrm O}}\right)_{c_{\mathrm R}}=1-\alpha,
\qquad
\left(\frac{\partial\ln j_0}{\partial\ln c_{\mathrm R}}\right)_{c_{\mathrm O}}=\alpha .
\label{eq:orders}
\end{equation}
The subscripts matter: each order is defined with the other concentration held fixed, and with $k^0$, $\alpha$ and $T$ constant. The cathodic partial current is first order in $c_{\mathrm O}$ at fixed potential. The order of $j_0$ is lower by $\alpha$ because raising $c_{\mathrm O}$ also raises $E_{\mathrm{eq}}$, which slows the reduction. The two orders add to one, so diluting both species by the same factor reduces $j_0$ by that factor.

\subsection*{Problem 4: From potential to overpotential}

Let the surface concentrations $c_{\mathrm O}^{\mathrm s},c_{\mathrm R}^{\mathrm s}$ differ from the bulk values. Rewrite the rate law in terms of $\eta=E-E_{\mathrm{eq}}$, where $E_{\mathrm{eq}}$ belongs to the bulk composition. Then remove concentration polarisation and find the slope of the current at equilibrium.

\paragraph{Solution.} The reacting concentrations in \eqref{eq:consistent} are now the surface ones. Writing $E-E^{\circ\prime}=\eta+(E_{\mathrm{eq}}-E^{\circ\prime})$ gives
\begin{equation}
j=Fk^0\left[c_{\mathrm R}^{\mathrm s}\left(\frac{c_{\mathrm O}}{c_{\mathrm R}}\right)^{1-\alpha}e^{(1-\alpha)f\eta}
-c_{\mathrm O}^{\mathrm s}\left(\frac{c_{\mathrm O}}{c_{\mathrm R}}\right)^{-\alpha}e^{-\alpha f\eta}\right].
\end{equation}
Factoring out \eqref{eq:j0} leaves
\begin{equation}
j=j_0\left[\frac{c_{\mathrm R}^{\mathrm s}}{c_{\mathrm R}}\,e^{(1-\alpha)f\eta}-\frac{c_{\mathrm O}^{\mathrm s}}{c_{\mathrm O}}\,e^{-\alpha f\eta}\right].
\end{equation}
Without concentration polarisation both ratios equal one, and
\begin{equation}
j=j_0\left[e^{(1-\alpha)f\eta}-e^{-\alpha f\eta}\right].
\label{eq:bv}
\end{equation}
Its derivative is
\begin{equation}
\frac{dj}{d\eta}=fj_0\left[(1-\alpha)e^{(1-\alpha)f\eta}+\alpha e^{-\alpha f\eta}\right]>0 .
\end{equation}
At $\eta=0$ the bracket is $(1-\alpha)+\alpha=1$. The area-specific charge-transfer resistance is therefore
\begin{equation}
R_{\mathrm{ct}}=\left(\frac{d\eta}{dj}\right)_{\eta=0}=\frac{1}{fj_0}=\frac{RT}{Fj_0}.
\label{eq:rct}
\end{equation}
Since $j$ rises strictly with $\eta$ and runs from $-\infty$ to $+\infty$, each current density has one overpotential. At given $j$ and $\alpha$, a larger $j_0$ reduces $|j|/j_0$ and hence $|\eta|$.

\subsection*{Problem 5: State of charge as the composition variable}

A flow battery electrolyte contains vanadium at total concentration $c_{\mathrm V}$, all of it as $\mathrm{V^{3+}}$ or $\mathrm{V^{2+}}$. The electrode reaction is $\mathrm{V^{3+}}+e^-\rightleftharpoons\mathrm{V^{2+}}$. Define the state of charge $s$ as the fraction present as $\mathrm{V^{2+}}$. Express $E_{\mathrm{eq}}$ and $j_0$ through $s$, locate the maximum of $j_0$, and find how $j_0$ responds to $c_{\mathrm O}$ during charging.

\paragraph{Solution.} With $c_{\mathrm R}=sc_{\mathrm V}$ and $c_{\mathrm O}=(1-s)c_{\mathrm V}$, equations \eqref{eq:nernst} and \eqref{eq:j0} become
\begin{equation}
E_{\mathrm{eq}}=E^{\circ\prime}+\frac1f\ln\frac{1-s}{s},\qquad
j_0=Fk^0c_{\mathrm V}(1-s)^{1-\alpha}s^{\alpha}.
\label{eq:soc}
\end{equation}
The logarithmic derivative at fixed $c_{\mathrm V}$ is
\begin{equation}
\frac{d\ln j_0}{ds}=\frac{\alpha}{s}-\frac{1-\alpha}{1-s}=\frac{\alpha-s}{s(1-s)} .
\end{equation}
It is positive for $s<\alpha$ and negative for $s>\alpha$, so $j_0$ has its maximum at $s=\alpha$. Because $d\ln c_{\mathrm O}=-ds/(1-s)$, it follows that
\begin{equation}
\left(\frac{\partial\ln j_0}{\partial\ln c_{\mathrm O}}\right)_{c_{\mathrm V}}=1-\frac{\alpha}{s} .
\end{equation}
This differs from the reaction order $1-\alpha$ in \eqref{eq:orders}, since every $\mathrm{V^{3+}}$ ion gained is a $\mathrm{V^{2+}}$ ion lost. For $s<\alpha$ it is even negative.

Two mirrored states of charge, $s$ and $1-s$, give the ratio
\begin{equation}
\frac{j_0(s)}{j_0(1-s)}=\left(\frac{1-s}{s}\right)^{1-2\alpha}.
\label{eq:mirror}
\end{equation}
For $s\neq\tfrac12$ this can be solved for the transfer coefficient:
\begin{equation}
\alpha=\frac12\left[1-\frac{\ln\bigl(j_0(s)/j_0(1-s)\bigr)}{\ln\bigl((1-s)/s\bigr)}\right].
\label{eq:alpha}
\end{equation}

\subsection*{Problem 6: Charging a model $\mathrm{V^{3+}/V^{2+}}$ electrolyte}

Take $c_{\mathrm V}=1600$ mol\,m$^{-3}$ at 298.15 K, and a model electrode with assumed $k^0=200$ nm\,s$^{-1}$ and assumed $\alpha=0.4$. Charging reduces $\mathrm{V^{3+}}$ with a current density of magnitude 5 mA\,cm$^{-2}$. Surface and bulk concentrations are equal. Find $E_{\mathrm{eq}}$, $j_0$, $\eta$ and $E$ at $s=0.1$, $s=\alpha$ and $s=0.9$.

\paragraph{Solution.} Equation \eqref{eq:soc} supplies $E_{\mathrm{eq}}$ and $j_0$. The overpotential is the root of \eqref{eq:bv} with $j$ negative, and $E=E_{\mathrm{eq}}+\eta$. Ohmic drops are excluded from $E$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$s$ & $E_{\mathrm{eq}}-E^{\circ\prime}$ (mV) & $j_0$ (mA\,cm$^{-2}$) & $\eta$ (mV) & $E-E^{\circ\prime}$ (mV)\\
\hline
0.1 & $56.5$ & 1.15 & $-95.7$ & $-39.3$\\
0.4 & $10.4$ & 1.58 & $-77.4$ & $-67.0$\\
0.9 & $-56.5$ & 0.744 & $-122.9$ & $-179.4$\\
\hline
\end{tabular}
\end{center}

The middle row holds the maximum of $j_0$ and therefore the smallest $|\eta|$ at this current density. There \eqref{eq:rct} gives $R_{\mathrm{ct}}=16.3$ $\Omega$\,cm$^2$.

Between the first and last rows the electrode potential falls by 140.1 mV. The Nernst shift contributes 112.9 mV, and the larger overpotential at high state of charge contributes 27.2 mV. The first and last rows are mirrored compositions with equal and opposite $E_{\mathrm{eq}}-E^{\circ\prime}$, yet their exchange current densities differ by a factor of 1.55. Inserting this factor in \eqref{eq:alpha} returns $\alpha=0.400$, the value assumed for the model. The same $\alpha$ thus sets the position of the maximum, the asymmetry between mirrored states of charge, and the division of the overpotential between the two exponentials.